# How Much Confinement Widens the Gap of a 2 nm Hafnia Film

**Question.** A hafnia film is 2 nm thick. Treat its surfaces as infinite barriers for electrons and holes, and take a reduced carrier mass of half the free-electron mass $m_0$. By how much does confinement raise the gap above its bulk value, how does the increase scale, and how far can the number be trusted?

**Answer.**

## What is being asked

The gap here is the single-particle gap: the least energy needed to create an electron and a hole that do not bind to each other. Near the band edges each carrier is described by an effective mass, $m_e$ for the electron and $m_h$ for the hole, both positive. Hole energies are counted downward from the valence band edge, so a positive hole energy also widens the gap.

The reduced mass $\mu$ is that of the pair,

$$\frac1\mu=\frac1{m_e}+\frac1{m_h}.$$

The example uses $m_e=m_h=1.0\,m_0$, which gives $\mu=0.5\,m_0$. If instead each carrier had mass $0.5\,m_0$, the reduced mass would be $0.25\,m_0$, so the wording matters by a factor of two.

The film is flat, has no electric field across it, and has the same crystal phase and strain as the bulk material it is compared with. The film normal, $z$, is a principal axis of the mass tensors, and $m_e$ and $m_h$ are the masses along it.

## The energy of one confined carrier

Motion in the plane adds a kinetic energy that is zero or positive. The lowest state therefore has no in-plane motion, and only the motion along $z$ remains:

$$-\frac{\hbar^2}{2m}\psi''=E\psi,\qquad \psi(\pm L/2)=0.$$

The energy is purely kinetic, hence positive, and we may write $E=\hbar^2k^2/2m$ with $k>0$. The general solution is $\psi=A\cos kz+B\sin kz$. Adding and subtracting the two wall conditions gives

$$A\cos\frac{kL}{2}=0,\qquad B\sin\frac{kL}{2}=0.$$

The smallest positive $k$ that allows a nonzero $\psi$ comes from the cosine, with $kL/2=\pi/2$, so $k=\pi/L$. The sine first fits at $k=2\pi/L$. The lowest level is

$$E_1(m)=\frac{\pi^2\hbar^2}{2mL^2}.$$

Half a wavelength must fit into the film, and a thinner film forces a shorter wavelength and a larger kinetic energy.

## The gap increase

The electron edge moves up by $E_1(m_e)$ and the hole edge moves down by $E_1(m_h)$. The gap grows by the sum:

$$\Delta E=\frac{\pi^2\hbar^2}{2L^2}\left(\frac1{m_e}+\frac1{m_h}\right)=\frac{\pi^2\hbar^2}{2\mu L^2}.$$

For the numbers, $\hbar^2/2m_0=0.03810$ eV nm² and $\pi/L=1.5708$ nm⁻¹. Each carrier contributes

$$E_1=0.03810\times(1.5708)^2\ \text{eV}=0.0940\ \text{eV},$$

and therefore

$$\Delta E=2\times0.0940\ \text{eV}=0.188\ \text{eV}\approx0.19\ \text{eV},$$

or 188 meV. Against a bulk gap of roughly 5.7 eV this is an increase of 3.3 %.

## How it scales

The increase varies as $1/(\mu L^2)$. At the same masses it is 0.030 eV for 5 nm and 0.0075 eV for 10 nm. At 2 nm, a reduced mass of 0.4 or 0.6 $m_0$ gives 0.235 or 0.157 eV.

Thickness enters squared. For a small error $\delta L$,

$$\frac{\delta(\Delta E)}{\Delta E}\approx-\frac{2\,\delta L}{L}.$$

An error of 0.25 nm, half of a lattice cell of roughly 0.5 nm, thus means about 25 %. The full formula gives 0.246 eV at 1.75 nm and 0.149 eV at 2.25 nm. The second decimal of 0.19 eV is therefore a property of the chosen inputs, not of a real film.

## Walls of finite height

Suppose the film lies between thick layers of a wider-gap oxide. Rough offsets for a silica-like cladding are $V=2$ eV for electrons and 1 eV for holes. For simplicity the mass is the same inside and outside.

The lowest state is $\cos kz$ inside and proportional to $e^{-\kappa|z|}$ outside, with $\kappa^2=2m(V-E)/\hbar^2$. Continuity of $\psi$ and $\psi'$ at $z=L/2$, after dividing one condition by the other, gives

$$k\tan\frac{kL}{2}=\kappa.$$

Define $x=kL/2$, $\kappa_0=\sqrt{2mV}/\hbar$ and $x_0=\kappa_0L/2$. Since $k^2+\kappa^2=\kappa_0^2$, squaring gives $x^2\tan^2x=x_0^2-x^2$. Hence $x^2(1+\tan^2x)=x_0^2$, and for $0<x<\pi/2$

$$\cos x=\frac{x}{x_0}.$$

**High walls.** For large $x_0$ the root lies just below $\pi/2$. Put $x=\pi/2-\delta$, so that $\cos x=\sin\delta\approx\delta$. Then $\delta x_0\approx\pi/2-\delta$, which gives $\delta\approx(\pi/2)/(1+x_0)$ and

$$x\approx\frac\pi2\,\frac{x_0}{1+x_0},\qquad k=\frac{2x}{L}\approx\frac{\pi}{L+2/\kappa_0}.$$

The film acts as if it were wider by the penetration depth $1/\kappa_0$ on each side. This depth is 0.138 nm for the electron and 0.195 nm for the hole. The electron level is then about

$$0.0940\left(\frac{2.00}{2.276}\right)^2\text{eV}\approx0.073\ \text{eV},$$

and the same step for the hole gives about 0.066 eV. Solving the matching condition itself gives 0.0725 and 0.0656 eV. The gap increase falls to 0.138 eV, which is 27 % below the hard-wall value.

**Very thin films.** As $L\to0$ at fixed $V$, $x_0\to0$. Since $x<x_0$, $\cos x\to1$, and so $x/x_0\to1$. But $E/V=(x/x_0)^2$, so each level approaches the top of its barrier. In this model the increase tends to the sum of the two offsets, here 3 eV, instead of growing as $1/L^2$ without limit. The effective-mass picture itself is no longer justified once the film is as thin as a lattice cell.

## Curvature of the bands

A parabola describes a band only near its edge. To size the error, replace $k^2$ by the periodic form $2(1-\cos ka)/a^2$ with $a=0.5$ nm. This has the same mass at the edge. Expanding the cosine,

$$\frac{2(1-\cos ka)}{a^2}=k^2\left[1-\frac{(ka)^2}{12}+\dots\right].$$

With $k=\pi/L$, $ka=0.785$ and the correction is about $-5$ %. The full cosine gives 0.179 eV. This keeps $k=\pi/L$, which on a lattice means three sites with the wavefunction vanishing one cell beyond each end. A chain of four sites has $k=\pi/(5a)$ and gives 0.116 eV, so where the walls sit on the lattice is a thickness uncertainty larger than the curvature itself. This is a model band, not the computed band of hafnia, but it indicates that curvature matters less here than the wall height.

## A field across the film

Memory films work under strong fields. Take 2 MV/cm, or 0.2 V/nm, which puts 0.40 V across 2 nm. The electron gains a potential energy $fz$ with $f=eF$, and the hole gains $-fz$. Energies are measured from the band edges at mid-plane.

The first-order shift vanishes because $z$ is odd and $\psi_0^2$ is even, where $\psi_0=\sqrt{2/L}\cos kz$ and $k=\pi/L$. The first-order change $\psi_1$ of the wavefunction obeys

$$\psi_1''+k^2\psi_1=\frac{2mf}{\hbar^2}\,z\,\psi_0.$$

Try

$$\psi_1=\frac{2mf}{\hbar^2}\sqrt{\frac2L}\left(az^2\sin kz+bz\cos kz+c\sin kz\right),$$

where $a$, $b$, $c$ are now coefficients. The left side acts on the three terms as follows: $z^2\sin kz$ gives $2\sin kz+4kz\cos kz$, $z\cos kz$ gives $-2k\sin kz$, and $\sin kz$ gives zero. Matching requires $4ka=1$ and $2a=2kb$. Vanishing at the walls requires $aL^2/4+c=0$. Thus

$$a=\frac1{4k},\qquad b=\frac1{4k^2},\qquad c=-\frac{L^2}{16k}.$$

The second-order energy is $E^{(2)}=\int\psi_0\,fz\,\psi_1\,dz$. With $\sin kz\cos kz=\tfrac12\sin2kz$ and $\cos^2kz=\tfrac12(1+\cos2kz)$, it needs four integrals over the film, obtained by parts using $kL=\pi$:

$$\int z\sin2kz\,dz=\frac{L}{2k},\qquad \int z^2\cos2kz\,dz=-\frac{L}{2k^2},$$

$$\int z^3\sin2kz\,dz=\frac{L^3}{8k}-\frac{3L}{4k^3},\qquad \int z^2dz=\frac{L^3}{12}.$$

Inserting them, term by term in $a$, $b$, $c$,

$$E^{(2)}=\frac{2}{L}\frac{2mf^2}{\hbar^2}\left[\frac{L^3}{64k^2}-\frac{3L}{32k^4}+\frac{L^3}{96k^2}-\frac{L}{16k^4}-\frac{L^3}{64k^2}\right].$$

The first and last terms cancel. The rest is $L^3/(96k^2)-5L/(32k^4)$, and with $k=\pi/L$

$$E^{(2)}=-\frac{15-\pi^2}{24\pi^4}\,\frac{me^2F^2L^4}{\hbar^2}.$$

The sign of the charge drops out because $f$ is squared. Both carriers are lowered, each moving toward the side where its own potential energy is lower. The two shifts together reduce the gap by 0.037 eV. Diagonalization at this field gives 0.036 eV, about 19 % of the hard-wall increase. At fixed field this reduction grows as $L^4$ while second order holds, whereas the confinement term falls as $1/L^2$. At 2 MV/cm that range ends soon: at 3 nm second order gives 0.187 eV against an exact 0.145 eV. These values are for hard walls; with the finite walls above and the field confined to the film, the reduction at 2 nm is about 0.065 eV.

## Image charges

A carrier polarizes its surroundings, and the response changes at the film faces. Let the electronic permittivities be $\varepsilon_i$ inside and $\varepsilon_o$ outside, and put the carrier at mid-plane. Decompose its potential into in-plane waves of wavenumber $q$. Apart from a common factor, each component is

$$e^{-q|z|}+A\cosh qz\ \ (\text{inside}),\qquad Be^{-q|z|}\ \ (\text{outside}).$$

Here $A$ is the reflected part. At $z=L/2$ the potential and the normal displacement are continuous:

$$e^{-qL/2}+A\cosh\frac{qL}2=Be^{-qL/2},$$

$$\varepsilon_i\left(e^{-qL/2}-A\sinh\frac{qL}2\right)=\varepsilon_oBe^{-qL/2}.$$

Substituting the first into the second and solving for $A$,

$$A=\frac{(\varepsilon_i-\varepsilon_o)e^{-qL/2}}{\varepsilon_i\sinh(qL/2)+\varepsilon_o\cosh(qL/2)}=\frac{2\alpha e^{-qL}}{1-\alpha e^{-qL}},\qquad \alpha=\frac{\varepsilon_i-\varepsilon_o}{\varepsilon_i+\varepsilon_o}.$$

The second form follows on writing the hyperbolic functions as exponentials. The reflected potential at the carrier is $e/(4\pi\varepsilon_0\varepsilon_i)$ times $\int_0^\infty A\,dq=-(2/L)\ln(1-\alpha)$. The energy is half of charge times potential, since the reflected potential is itself proportional to the charge:

$$W=-\frac{e^2}{4\pi\varepsilon_0\varepsilon_iL}\ln(1-\alpha).$$

Electron and hole each contribute $W$, because it depends on the square of the charge. With rough values $\varepsilon_i=4$ and $\varepsilon_o=2$, $\alpha=1/3$ and the gap rises by 0.146 eV. In vacuum the rise is 0.330 eV. Next to an ideal metal, $\alpha=-1$ and the gap falls by 0.250 eV. These are mid-plane values; a fuller estimate would average over the carrier's position.

This shift varies as $1/L$, more slowly than confinement. For the oxide cladding the mid-plane estimate makes the two equal near $L=2\times0.188/0.146\approx2.6$ nm, and in thicker films the image term is the larger. Averaging over the carrier's position strengthens the image term, because the carrier spends part of its time closer to a face, and so moves the crossing to a thinner film: averaged over the hard-wall ground state the oxide value at 2 nm is 0.172 eV, and the crossing lies near 2.2 nm.

## Why this is not the optical onset

Light creates an electron and a hole that attract each other. For a bulk pair, insert $e^{-r/a_B}$ into the equation of relative motion. The terms in $1/r$ cancel if

$$a_B=\frac{4\pi\varepsilon_0\varepsilon\hbar^2}{\mu e^2},$$

and what remains is a binding energy $\hbar^2/(2\mu a_B^2)$. With $\varepsilon=4$ the radius is 0.42 nm and the binding 0.425 eV. With $\varepsilon=25$, a rough value that includes the full response of the ions, they are 2.65 nm and 0.011 eV.

The smaller radius is below the 0.5 nm lattice cell, where this continuum model gives only a rough size for the radius and the binding. The appropriate screening lies between these limits, and the film changes it further. If the radius is well below the film thickness, the pair is not two independently confined particles, and the optical shift need not equal 0.19 eV.

## Beside a real memory capacitor

In a memory capacitor the film lies between two metal electrodes. The masses used here are round values; real ones depend on crystal phase and direction. The assumption that such a device breaks most plainly is the hard wall. A metal electrode has states at the energies of the hafnia band edges, so a carrier can pass into it, and 0.19 eV does not describe the gap change of a metal-clad film. The ideal-metal image shift alone, $-0.250$ eV at mid-plane for 2 nm and about $-0.33$ eV when averaged over the hard-wall ground state, is larger in size and opposite in sign.

Thermal occupation of the second level is negligible in the hard-wall model. At 300 K the thermal energy is 0.026 eV, while the first two electron levels are $3E_1=0.282$ eV apart, which gives a Boltzmann factor of $1.8\times10^{-5}$. Heating also shifts the bulk band edges, so film and bulk should be compared at the same temperature.

The answer to the question as posed is thus 0.19 eV, scaling as $1/(\mu L^2)$. It is the kinetic cost of hard-wall confinement. The other shifts were each estimated separately, and adding them would not give a reliable prediction, but their size shows that a measured gap change could differ from 0.19 eV by more than the number itself. The numerical output lists the main values used.

## Computed values

```
Film thickness: 2.00 nm
Electron mass, hole mass: 1.00, 1.00 m0
Reduced mass: 0.50 m0
hbar^2/(2 m0): 0.03810 eV nm^2
Wavenumber pi/L: 1.5708 1/nm
Electron level, hard walls: 0.0940 eV
Hole level, hard walls: 0.0940 eV
GAP INCREASE, formula: 0.1880 eV = 188 meV
Gap increase, diagonalization: 0.1880 eV
Bulk gap (rough input): 5.7 eV
Increase relative to bulk gap: 3.3 %
Increase if each mass is 0.5 m0: 0.376 eV
Increase for reduced mass 0.4 m0: 0.235 eV
Increase for reduced mass 0.6 m0: 0.157 eV
Increase at thickness 1.75 nm: 0.2456 eV
Increase at thickness 2.25 nm: 0.1486 eV
Increase at thickness 5.00 nm: 0.0301 eV
Increase at thickness 10.00 nm: 0.0075 eV
Wall heights, electron and hole: 2.0, 1.0 eV
Penetration depth 1/kappa0, electron: 0.138 nm
Penetration depth 1/kappa0, hole: 0.195 nm
Electron level, finite walls: 0.0725 eV
Hole level, finite walls: 0.0656 eV
Gap increase, finite walls: 0.1380 eV
Change due to finite walls: -0.0500 eV
Relative change, finite walls: -27 %
Field: 2.0 MV/cm
Voltage across film: 0.40 V
Gap change by field, diagonalization: -0.0357 eV
Gap change by field, second order: -0.0369 eV
Electronic permittivity, film and cladding: 4.0, 2.0
Image-charge gap change, oxide cladding: +0.146 eV
Image-charge gap change, vacuum: +0.330 eV
Image-charge gap change, metal: -0.250 eV
Bulk pair, permittivity 4: radius 0.42 nm, binding 0.425 eV
Bulk pair, permittivity 25: radius 2.65 nm, binding 0.011 eV
Lattice cell (rough input): 0.50 nm
Gap increase with cosine bands: 0.1785 eV
Relative change, cosine bands: -5.0 %
Temperature: 300 K
Thermal energy kT: 0.0259 eV
Spacing of first two electron levels: 0.282 eV
Boltzmann factor of that spacing: 1.8e-05
```
